# Compton profiles in the impulse approximation, for a model metal line

When an X-ray photon ejects an electron at high energy transfer, its energy loss at known momentum transfer reveals one component of the electron's initial momentum. The distribution of this component is the Compton profile $J(p_z)$. For a metal line it separates conduction electrons, which have a narrow momentum distribution, from the wider one of a compact core shell.

## Result and conventions

A photon of energy $\hbar\omega$ and wavevector $\mathbf k$ leaves with $\hbar\omega'$ and $\mathbf k'$. The electron gains the energy $W=\hbar\omega-\hbar\omega'$ and the momentum $\hbar\mathbf q$, with $\mathbf q=\mathbf k-\mathbf k'$. The $z$ axis points along $\mathbf q$. Per electron,

$$\frac{d^2\sigma}{d\Omega\,d(\hbar\omega')}=\left(\frac{d\sigma}{d\Omega}\right)_{\rm Th}\frac{\omega'}{\omega}\,\frac{m}{\hbar q}\,J(p_z),\qquad p_z=\frac{mW}{\hbar q}-\frac{\hbar q}{2},$$

$$J(p_z)=\iint n(\mathbf p)\,dp_x\,dp_y,\qquad \int n(\mathbf p)\,d^3p=1 .$$

The cross section is per unit photon energy; per unit $\omega'$ it is larger by a factor $\hbar$. Here $n(\mathbf p)$ is the momentum density and $(d\sigma/d\Omega)_{\rm Th}$ the Thomson cross section.

From here on, atomic units are used unless a unit is written: $\hbar=m=e=1$, so that $p_z=(W-q^2/2)/q$. Two closed forms follow:

$$J_{1s}(p)=\frac{8Z^5}{3\pi(Z^2+p^2)^3},\qquad J_{\rm F}(p)=\frac{3(p_F^2-p^2)}{4p_F^3}\ \ (|p|\le p_F),$$

with $J_{\rm F}=0$ for $|p|>p_F$. For an isotropic $n(p)$ there are two rules:

$$J(0)=\tfrac12\langle 1/p\rangle,\qquad \langle p^2\rangle=6\int_0^\infty p^2J(p)\,dp .$$

## Common starting point: the photon part

The premises are nonrelativistic electrons, first-order perturbation theory and scattering by the term $e^2A^2/2m$ of the Hamiltonian. In SI units and a box of volume $V_b$, a field mode has the amplitude $\sqrt{\hbar/(2\epsilon_0V_b\omega)}$. The two cross terms of $A^2$ that remove photon $\mathbf k$ and create photon $\mathbf k'$ give the matrix element

$$\frac{e^2\hbar}{2m\epsilon_0V_b\sqrt{\omega\omega'}}\,(\boldsymbol\varepsilon\cdot\boldsymbol\varepsilon'^*)\,\langle f|e^{i\mathbf q\cdot\mathbf r}|i\rangle .$$

Fermi's golden rule multiplies its square by $2\pi/\hbar$ and an energy delta function. The photon states number $V_b\,\omega'^2d\omega'd\Omega/(8\pi^3c^3)$, and the incident flux is $c/V_b$. The box volume cancels:

$$\frac{d^2\sigma}{d\Omega\,d(\hbar\omega')}=r_e^2|\boldsymbol\varepsilon\cdot\boldsymbol\varepsilon'^*|^2\,\frac{\omega'}{\omega}\,S(\mathbf q,W),\qquad r_e=\frac{e^2}{4\pi\epsilon_0mc^2},$$

$$S(\mathbf q,W)=\sum_f|\langle f|e^{i\mathbf q\cdot\mathbf r}|i\rangle|^2\,\delta(E_f-E_i-W).$$

The factor $r_e^2|\boldsymbol\varepsilon\cdot\boldsymbol\varepsilon'^*|^2$ is the Thomson cross section. For an unpolarized beam and a detector that accepts both polarizations it becomes $r_e^2(1+\cos^2\theta)/2$, with $\theta$ the scattering angle.

For several electrons, take a single determinant of orbitals. The operator $\sum_je^{i\mathbf q\cdot\mathbf r_j}$ then lifts one electron into an empty orbital, and the contributions of the occupied orbitals add. A further premise is that each kicked orbital $e^{i\mathbf q\cdot\mathbf r}\psi_i$ is orthogonal to all occupied orbitals. The sum over $f$ may then run over a complete set. In a Fermi gas the premise holds for $q>2p_F$, because then $|\mathbf p+\mathbf q|\ge q-p>p_F$ for each occupied $\mathbf p$.

What remains is to find $S$ and $J$. The two routes below do this independently.

## Route 1: a collision in momentum space

### Energy balance of one momentum component

Write the initial orbital as a superposition of plane waves with amplitude $\phi(\mathbf p)$, so that $n(\mathbf p)=|\phi(\mathbf p)|^2$. The factor $e^{i\mathbf q\cdot\mathbf r}$ moves the component at $\mathbf p$ to $\mathbf p+\mathbf q$. Different $\mathbf p$ lead to different, orthogonal final plane waves, so their probabilities add.

The impulse premise now enters: the collision is so short that the electron has the same potential energy before and after it. The potential energy cancels from the energy balance, and the kinetic energy alone changes:

$$W=\frac{(\mathbf p+\mathbf q)^2}{2}-\frac{p^2}{2}=\frac{q^2}{2}+q\,p_z .$$

Summing over the momentum components gives

$$S(\mathbf q,W)=\int n(\mathbf p)\,\delta\!\left(W-\frac{q^2}{2}-qp_z\right)d^3p .$$

The delta function has slope $q$ in $p_z$, so the $p_z$ integral supplies $1/q$. The integral over $p_x$ and $p_y$ remains, and

$$S(\mathbf q,W)=\frac1q\,J\!\left(\frac{W-q^2/2}{q}\right).$$

With units restored, $1/q$ is $m/(\hbar q)$. This is the stated cross section.

### Isotropic densities

For isotropic $n$, use the polar radius $p_\perp$ in the plane at fixed $p_z$. With $p'^2=p_\perp^2+p_z^2$ and $p_\perp dp_\perp=p'dp'$,

$$J(p_z)=2\pi\int_{|p_z|}^\infty p'\,n(p')\,dp' .$$

At $p_z=0$ the right side is $\frac12\int_0^\infty4\pi p'^2n(p')\,(1/p')\,dp'=\frac12\langle1/p\rangle$. Isotropy also gives $\langle p^2\rangle=3\langle p_z^2\rangle$. Since $J$ is even, $\langle p_z^2\rangle=2\int_0^\infty p^2J\,dp$, which yields the second rule.

### Hydrogenic 1s orbital

The orbital is $\psi=\sqrt{Z^3/\pi}\,e^{-Zr}$. Its momentum amplitude is

$$\phi(p)=\frac{1}{(2\pi)^{3/2}}\sqrt{\frac{Z^3}{\pi}}\;\frac{4\pi}{p}\int_0^\infty r\sin(pr)\,e^{-Zr}dr ,$$

and the radial integral equals $2pZ/(Z^2+p^2)^2$. Squaring gives

$$n(p)=\frac{8Z^5}{\pi^2(Z^2+p^2)^4}.$$

With $u=p_\perp^2$ the plane integral is elementary:

$$J_{1s}(p)=\frac{8Z^5}{\pi}\int_0^\infty\frac{du}{(Z^2+p^2+u)^4}=\frac{8Z^5}{3\pi(Z^2+p^2)^3}.$$

### Fermi gas

At zero temperature the occupied momenta fill a sphere of radius $p_F$ evenly, so $n=3/(4\pi p_F^3)$ inside it. A plane at height $p$ cuts the sphere in a disc of area $\pi(p_F^2-p^2)$. The product of density and area is $J_{\rm F}(p)=3(p_F^2-p^2)/(4p_F^3)$.

## Route 2: time domain and position space

### From the spectrum to a short delay

This route keeps the potential in the energies from the start. Let $H=p^2/2+V(\mathbf r)$. Write the delta function in $S$ as an integral over a time $t$ and sum over the complete set of final states:

$$S=\frac1{2\pi}\int_{-\infty}^{\infty}dt\,e^{iWt}\,\langle e^{iHt}\,e^{-i\mathbf q\cdot\mathbf r}e^{-iHt}e^{i\mathbf q\cdot\mathbf r}\rangle .$$

The average is over the initial orbital. The potential commutes with $e^{i\mathbf q\cdot\mathbf r}$, while the kinetic energy is shifted:

$$e^{-i\mathbf q\cdot\mathbf r}He^{i\mathbf q\cdot\mathbf r}=H+qp_z+\frac{q^2}{2}.$$

Replace the time by the length $s=qt$. Then

$$S=\frac1{2\pi q}\int_{-\infty}^{\infty}ds\;e^{is(W-q^2/2)/q}\,\langle U(s)\rangle,\qquad U(s)=e^{iHs/q}\,e^{-i(H/q+p_z)s}.$$

Differentiation of $U$ gives

$$\frac{dU}{ds}=-i\,p_z(s/q)\,U,\qquad p_z(t)=e^{iHt}p_ze^{-iHt}.$$

The electron's momentum therefore enters at the delay $t=s/q$. Its rate of change is the force, $dp_z/dt=i[H,p_z]=-\partial V/\partial z$ at $t=0$. For $q\to\infty$ at fixed $s$ the delay goes to zero, the momentum is frozen, and $U(s)\to e^{-isp_z}$. Hence, with $p=(W-q^2/2)/q$,

$$S=\frac1qJ(p),\qquad J(p)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{ips}B(s)\,ds,\qquad B(s)=\langle e^{-isp_z}\rangle .$$

The operator $e^{-isp_z}$ shifts an orbital by $s$, so $B(s)=\int\psi^*(\mathbf r)\,\psi(\mathbf r-s\hat{\mathbf z})\,d^3r$ is the overlap of the orbital with its shifted copy. The Fourier integral is the probability density of $p_z$, which is $\iint n\,dp_xdp_y$.

### A check with a bound electron

Take a one-dimensional oscillator of frequency $\Omega$ in its ground state. The kick fills level $\nu$ with the Poisson weight $e^{-\lambda}\lambda^\nu/\nu!$, where $\lambda=q^2/(2\Omega)$. The time average in $S$ is then $\exp[\lambda(e^{-i\Omega t}-1)]$. With $t=s/q$ and $q\to\infty$, the exponent minus its recoil part $-iqs/2$ tends to $-\Omega s^2/4$. The frozen-momentum formula gives the same: the ground state has a Gaussian momentum distribution with $\langle p^2\rangle=\Omega/2$, so $B(s)=e^{-\Omega s^2/4}$.

### Isotropic rules from the overlap

Averaging $e^{-isp_z}$ over directions gives $B(s)=\langle\sin(ps)/(ps)\rangle$. Since $\int_0^\infty\sin(ps)/(ps)\,ds=\pi/(2p)$,

$$J(0)=\frac1\pi\int_0^\infty B(s)\,ds=\tfrac12\langle1/p\rangle .$$

For finite $\langle p^2\rangle$, the curvature at the origin is $B''(0)=-\langle p^2\rangle/3$. The inverse transform $B(s)=\int J(p)e^{-ips}dp$ gives $B''(0)=-2\int_0^\infty p^2J\,dp$. Equating the two yields the second rule.

### Hydrogenic 1s orbital

For $s>0$, let $r_a$ and $r_b$ be the distances from the two centres, and set $\xi=(r_a+r_b)/s$, $\eta=(r_a-r_b)/s$. The volume element is $(s^3/8)(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$, so

$$B(s)=\frac{Z^3s^3}{4}\int_1^\infty d\xi\int_{-1}^{1}d\eta\,(\xi^2-\eta^2)e^{-Zs\xi}=e^{-Zs}\left(1+Zs+\frac{Z^2s^2}{3}\right).$$

The function is even in $s$. With $v=Z-ip$ and $D=Z^2+p^2$, its transform is

$$J_{1s}=\frac1\pi\,{\rm Re}\left[\frac1v+\frac{Z}{v^2}+\frac{2Z^2}{3v^3}\right]=\frac{ZD^2+Z(Z^2-p^2)D+\frac23Z^2(Z^3-3Zp^2)}{\pi D^3}.$$

The first two terms of the numerator add to $2Z^5+2Z^3p^2$, and the third is $\frac23Z^5-2Z^3p^2$. The sum is $\frac83Z^5$, which gives the closed form of Route 1.

### Fermi gas

Averaging over the occupied plane waves, with $x=p_Fs$,

$$B(s)=\frac{3}{p_F^3}\int_0^{p_F}p^2\,\frac{\sin(ps)}{ps}\,dp=\frac{3(\sin x-x\cos x)}{x^3}.$$

Now transform the parabola. One integration by parts removes the boundary term, because the parabola vanishes at $\pm p_F$:

$$\int_{-p_F}^{p_F}\frac{3(p_F^2-p^2)}{4p_F^3}\cos(ps)\,dp=\frac{3}{2p_F^3s}\int_{-p_F}^{p_F}p\sin(ps)\,dp=\frac{3(\sin x-x\cos x)}{x^3}.$$

This is $B(s)$. A Fourier transform determines its continuous original, so $J_{\rm F}$ is the parabola. Here $V=0$ and $p_z(t)=p_z$ at all times, so the result needs no limit: it holds for every $q>2p_F$.

## Worked example: a model metal line

Each atom of the model has two core electrons in a 1s orbital and two conduction electrons. The core exponent is assumed to be $Z=$ 3 in units of $1/a_0$, and the conduction electrons form a Fermi gas of assumed density 1.5 × 10²³ cm⁻³. The core potential is taken as $-Z/r$, which binds the orbital by $Z^2/2$, or 122 eV.

The Fermi momentum is $p_F=(3\pi^2n_e)^{1/3}=$ 0.870 $\hbar/a_0$. The unpolarized beam has a photon energy of 20000 eV. The angle is adjusted during the scan to hold $q$ at 10 $a_0^{-1}$, which exceeds $2p_F$.

The profile is centred at $W=q^2/2$, or 1360 eV, which is 11.1 times the core binding energy. The angle follows from $\cos\theta=(k^2+k'^2-q^2)/(2kk')$. It is 149.6 degrees at the centre and 156.4 degrees at $p_z=2$.

The profile per atom is $2J_{1s}+2J_{\rm F}$, in units of $a_0/\hbar$:

| $p_z$ ($\hbar/a_0$) | Energy loss (eV) | Core, $2J_{1s}$ | Conduction, $2J_{\rm F}$ | Sum |
|---|---|---|---|---|
| 0 | 1361 | 0.566 | 1.72 | 2.29 |
| 1/2 | 1497 | 0.521 | 1.15 | 1.68 |
| 1 | 1633 | 0.413 | 0 | 0.413 |
| 2 | 1905 | 0.188 | 0 | 0.188 |

Conduction electrons supply 75.3 percent of the peak. Setting each profile to half its peak gives the half-widths $Z\sqrt{2^{1/3}-1}=$ 1.53 $\hbar/a_0$ for the core and $p_F/\sqrt2=$ 0.615 $\hbar/a_0$ for the conduction electrons.

At the centre, the cross section per atom is

$$\frac{d^2\sigma}{d\Omega\,d(\hbar\omega')}=r_e^2\,\frac{1+\cos^2\theta}{2}\,\frac{\omega'}{\omega}\,\frac{m}{\hbar q}\,\bigl[2J_{1s}(0)+2J_{\rm F}(0)\bigr],$$

which is 5.43 × 10⁻²⁸ cm² per steradian and eV.

### Reading a carrier density from the profile

At fixed $q$, the conduction parabola ends at a distance $qp_F$ on either side of the centre, here 237 eV. The inversion is

$$n_e=\frac{1}{3\pi^2}\left(\frac{\Delta W}{q}\right)^3,$$

where $\Delta W$ is the distance from centre to edge. Suppose that another line of the same kind, at the same $q$, gives the made-up reading $\Delta W=$ 200 eV. Its density is 9.05 × 10²² cm⁻³. Because $n_e$ varies as $\Delta W^3$, a small relative error in $\Delta W$ is tripled in $n_e$.

## What each route assumes

Both routes use the photon part with its premises: nonrelativistic electrons, the $A^2$ term in first order, a single determinant, and kicked orbitals orthogonal to the occupied ones. The closed forms add a 1s orbital or a zero-temperature Fermi gas, and the two rules add isotropy.

**Route 1** assumes that the potential energy is the same before and after the collision, and that the kicked electron can be sorted by plane waves. The cancellation of the potential is an input.

**Route 2** assumes a potential that depends on position and commutes with $e^{i\mathbf q\cdot\mathbf r}$. It then takes $q\to\infty$ at fixed $s=qt$, with $p=(W-q^2/2)/q$ fixed. The cancellation of the potential is an outcome of this limit: the force has the time $s/q$ to act, and that time goes to zero. Since $W=q^2/2+qp$ grows without bound while the binding energy stays fixed, this is the regime of energy transfer far above binding.